# Ultrasoft augmentation of the density response at wavevector q in insulators: a numerical check

```python
# Result under test (ultrasoft pseudopotentials, Hartree units, 1D model insulator).
# For a perturbation of wavevector q (local potential w(q+G), displacements e_s exp(iqR)), K=q+G:
#  dn(K) = smooth(K) + (1/a) sum_{s,ij} Q_ij(K) exp(-iK tau_s) [ r_kq + r_beta - iK e_s rho ]_ij
#  r_kq   = (2f/N) sum b_i(k)^* <beta_j^{k+q}|du>,  du = du_conduction - (1/2) P_v dS u_k
#  r_beta = (f/N) e_s sum (b'_i^* b_j + b_i^* b'_j),  rho = (f/N) sum b_i^* b_j   (both at k)
#  dD = sum dV(K) Q(K)^* exp(iK tau) + e_s sum iG V(G) Q(G)^* exp(iG tau)
# b = projection of the periodic orbital on the Bloch projector, b' = its derivative in tau,
# Q(K) = Fourier transform of the augmentation function, S overlap, D screened coefficients.
# Independent road: finite differences of an N-cell supercell built by real-space quadrature.
import numpy as np
from scipy.linalg import eigh, solve
from scipy.constants import physical_constants as pc

HA_EV = pc['Hartree energy in eV'][0]
BOHR_A = pc['Bohr radius'][0] * 1e10
a, N, mq, f, nv, M, nG, ng, alpha, h = 5.0, 5, 2, 2.0, 2, 37, 60, 1000, 5.0, 1e-3
tau = np.array([0.9, 3.1]); depth = np.array([2.0, 1.2]); bw = np.array([0.6, 0.7])
sig = np.array([0.6, 0.5]); wq = np.array([0.35, 0.4])
qss = np.array([0.5, 0.4]); csp = np.array([0.2, 0.3]); qpp = np.array([0.3, 0.2])
D0 = np.array([np.diag([-0.3, 1.0]), np.diag([-0.2, 0.8])])
L = N * a; G0 = 2 * np.pi / a; q = mq * G0 / N; Kmax = (M + 0.5) * 2 * np.pi / L
ns = np.arange(-nG, nG + 1); G = G0 * ns
kmesh = G0 / N * np.arange(-(N // 2), N // 2 + 1)
TOL, FAIL = 1e-7, 1e-4   # stencil error ~h^4 and roundoff ~1e-13/h lie well below TOL
err = lambda A, B: float(np.max(np.abs(A - B)))

# real-space definitions
def v_r(s, y): return -depth[s] * np.exp(-y**2 / (2 * bw[s]**2))
def beta_r(s, y):
    g = (np.pi * sig[s]**2)**-0.25 * np.exp(-y**2 / (2 * sig[s]**2))
    return np.array([g, np.sqrt(2) * y / sig[s] * g])
def Q_r(s, y):
    t = y / wq[s]; g = np.exp(-t**2 / 2) / (wq[s] * np.sqrt(2 * np.pi))
    return np.array([[qss[s] * g, csp[s] * t * g], [csp[s] * t * g, qpp[s] * t**2 * g]])
# analytic transforms
def v_k(s, K): return -depth[s] * bw[s] * np.sqrt(2 * np.pi) * np.exp(-(K * bw[s])**2 / 2)
def beta_k(s, K):
    g = (np.pi * sig[s]**2)**-0.25 * sig[s] * np.sqrt(2 * np.pi) * np.exp(-(K * sig[s])**2 / 2)
    return np.array([g + 0j, -1j * np.sqrt(2) * K * sig[s] * g])
def Q_k(s, K):
    t = K * wq[s]; g = np.exp(-t**2 / 2) + 0j
    return np.array([[qss[s] * g, -1j * csp[s] * t * g], [-1j * csp[s] * t * g, qpp[s] * (1 - t**2) * g]])

# primitive cell
V0 = sum(v_k(s, G) * np.exp(-1j * G * tau[s]) for s in range(2)) / a
Dp = [D0[s] + (Q_k(s, G).conj() @ (V0 * np.exp(1j * G * tau[s]))).real for s in range(2)]
qp = [np.diag([qss[s], qpp[s]]) for s in range(2)]
def Bmat(s, K): return (beta_k(s, K) * np.exp(-1j * K * tau[s])).T / np.sqrt(a)
def bands(k):
    keep = np.abs(k + G) < Kmax; n, K = ns[keep], (k + G)[keep]
    B = [Bmat(s, K) for s in range(2)]
    H = np.diag(K**2 / 2) + V0[n[:, None] - n[None, :] + nG]
    H = H + sum(B[s] @ Dp[s] @ B[s].conj().T for s in range(2))
    S = np.eye(len(n)) + sum(B[s] @ qp[s] @ B[s].conj().T for s in range(2))
    E, C = eigh(H, S)
    return n, K, B, H, S, E, C
def aug(r, qq, KQ=None):
    K = qq + G; KQ = K if KQ is None else KQ
    return sum(np.einsum('ijn,ij->n', Q_k(s, KQ), r[s]) * np.exp(-1j * K * tau[s]) for s in range(2)) / a

def response(qq, e, w, use_dD=True):
    K = qq + G
    dV = w + sum(-1j * K * e[s] * v_k(s, K) * np.exp(-1j * K * tau[s]) for s in range(2)) / a
    dDV = np.array([Q_k(s, K).conj() @ (dV * np.exp(1j * K * tau[s])) for s in range(2)])
    dDm = np.array([e[s] * (Q_k(s, G).conj() @ (1j * G * V0 * np.exp(1j * G * tau[s]))) for s in range(2)])
    dD = (dDV + dDm) * (1.0 if use_dD else 0.0)
    sm = {p: np.zeros(len(ns), complex) for p in 'co'}
    r = {p: np.zeros((2, 2, 2), complex) for p in ('c', 'o', 'wrong', 'beta', 'rho')}
    AH = np.zeros((2 * M + 1,) * 2, complex); AS = AH.copy()
    for k in kmesh:
        n0, K0, B0, _, _, E0, C0 = bands(k)
        n1, K1, B1, H1, S1, _, C1 = bands(k + qq)
        idx = n1[:, None] - n0[None, :] + nG; dK = K1[:, None] - K0[None, :]
        dH = dV[idx].copy(); dS = np.zeros_like(dH)
        for s in range(2):
            dH += B1[s] @ dD[s] @ B0[s].conj().T - 1j * dK * e[s] * (B1[s] @ Dp[s] @ B0[s].conj().T)
            dS += -1j * dK * e[s] * (B1[s] @ qp[s] @ B0[s].conj().T)
        ix = np.ix_(np.rint(K1 * L / 2 / np.pi).astype(int) + M, np.rint(K0 * L / 2 / np.pi).astype(int) + M)
        AH[ix] = dH; AS[ix] = dS
        Pv = C1[:, :nv] @ C1[:, :nv].conj().T
        for v in range(nv):
            c = C0[:, v]; t = (dH - E0[v] * dS) @ c
            du = {'c': solve(H1 - E0[v] * S1 + alpha * S1 @ Pv @ S1, -(t - S1 @ Pv @ t)),
                  'o': -0.5 * Pv @ dS @ c}
            for p in 'co':
                np.add.at(sm[p], idx, 2 * f / (N * a) * np.outer(du[p], c.conj()))
            for s in range(2):
                b = B0[s].conj().T @ c; bp = B0[s].conj().T @ (1j * K0 * c)
                for p in 'co':
                    r[p][s] += 2 * f / N * np.outer(b.conj(), B1[s].conj().T @ du[p])
                r['wrong'][s] += 2 * f / N * np.outer(b.conj(), Bmat(s, K1 - qq).conj().T @ (du['c'] + du['o']))
                r['beta'][s] += f / N * e[s] * (np.outer(bp.conj(), b) + np.outer(b.conj(), bp))
                r['rho'][s] += f / N * np.outer(b.conj(), b)
    o = dict(sm_c=sm['c'], sm_o=sm['o'], aug_c=aug(r['c'], qq), aug_o=aug(r['o'], qq), aug_b=aug(r['beta'], qq),
             aug_Q=-1j * K * aug(r['rho'] * np.asarray(e)[:, None, None], qq))
    o['total'] = sum(o.values())
    rk = r['c'] + r['o']
    o.update(r=r, rkq=(rk + rk.transpose(0, 2, 1)) / 2, dDV=dDV, dDm=dDm, AH=AH, AS=AS)
    return o

# supercell from definitions
x = np.arange(ng) * L / ng; dx = L / ng
m = np.arange(-M, M + 1); kap = 2 * np.pi * m / L
PW = np.exp(1j * np.outer(x, kap)) / np.sqrt(L)
wrap = lambda y: (y + L / 2) % L - L / 2
R = a * np.arange(N)
def supercell(lam, e, w):
    X = R[:, None] + tau[None, :] + 2 * lam * (np.exp(1j * q * R)[:, None] * np.asarray(e)[None, :]).real
    at = [(l, s, wrap(x - X[l, s])) for l in range(N) for s in range(2)]
    V = sum(v_r(s, y) for _, s, y in at) + 2 * lam * (np.exp(1j * np.outer(x, q + G)) @ w).real
    H = np.diag(kap**2 / 2) + (np.fft.fft(V) / ng)[(m[:, None] - m[None, :]) % ng]
    S = np.eye(len(m), dtype=complex); D = np.zeros((N, 2, 2, 2)); B = {}
    for l, s, y in at:
        B[l, s] = PW.conj().T @ beta_r(s, y).T * dx
        D[l, s] = D0[s] + Q_r(s, y) @ V * dx
        H = H + B[l, s] @ D[l, s] @ B[l, s].conj().T
        S = S + B[l, s] @ (Q_r(s, y).sum(-1) * dx) @ B[l, s].conj().T
    E, C = eigh(H, S); C = C[:, :N * nv]
    n = f * (np.abs(PW @ C)**2).sum(1); rho = np.zeros((N, 2, 2, 2), complex)
    for l, s, y in at:
        b = B[l, s].conj().T @ C
        rho[l, s] = f * b.conj() @ b.T
        n = n + np.einsum('ijx,ij->x', Q_r(s, y), rho[l, s]).real
    return dict(H=H, S=S, D=D, rho=rho, n=np.fft.fft(n) / ng, E=E)
def derivative(e, w):
    o = {j: supercell(j * h, e, w) for j in (-2, -1, 1, 2)}
    return {p: (o[-2][p] - 8 * o[-1][p] + 8 * o[1][p] - o[2][p]) / (12 * h) for p in ('H', 'S', 'D', 'rho', 'n')}

# transforms, lattice sum, projection phase, spectrum
y = x - L / 2
for s in range(2):
    for Kt in (0.0, 0.77, -2.3):
        ph = np.exp(-1j * Kt * y) * dx
        assert err(Q_r(s, y) @ ph, Q_k(s, Kt)) < 1e-11 and err(beta_r(s, y) @ ph, beta_k(s, Kt)) < 1e-11
        assert abs(v_r(s, y) @ ph - v_k(s, Kt)) < 1e-11
    lhs = sum(np.exp(1j * q * Rl) * Q_r(s, wrap(x - Rl - tau[s])) for Rl in R)
    wave = np.exp(1j * np.outer(q + G, x - tau[s])) / a
    assert err(lhs, Q_k(s, q + G) @ wave) < 1e-11 and err(lhs, Q_k(s, G) @ wave) > FAIL
    for k in (kmesh[3], kmesh[4] + q):
        _, K, B, _, _, _, C = bands(k)
        psi = np.exp(1j * np.outer(x, K)) @ C[:, 1] / np.sqrt(L)
        for Rl in R:
            assert err(beta_r(s, wrap(x - Rl - tau[s])) @ psi * dx,
                       np.exp(1j * k * Rl) * (B[s].conj().T @ C[:, 1]) / np.sqrt(N)) < 1e-11
zero = np.zeros(len(ns), complex)
g0 = supercell(0.0, [0, 0], zero)
Ek = [bands(k)[5] for k in kmesh]
assert err(np.sort(np.concatenate(Ek)), g0['E']) < 1e-9
vbm = max(E[nv - 1] for E in Ek); cbm = min(E[nv] for E in Ek); vmin = min(E[0] for E in Ek)
assert cbm - vbm > 0.1 and vbm - vmin < alpha
assert abs(g0['n'][0].real * a - f * nv) < 1e-10

cf = lambda z: f"{z.real:+.5f}{z.imag:+.5f}i"
row = lambda v: "  ".join(cf(v[nG + j]) for j in (-1, 0, 1))
mat = lambda A: f"ss {cf(A[0, 0])} sp {cf(A[0, 1])} pp {cf(A[1, 1])}"
print(f"a={a} bohr, N={N}, f={f}, filled bands={nv}, Kmax={Kmax:.4f} 1/bohr, PW supercell={len(m)}")
print(f"tau={tau} bohr, well depth={depth} Ha, well width={bw} bohr")
print(f"projector width={sig} bohr, Q width={wq} bohr")
print(f"q_ss={qss}, c_sp={csp}, q_pp={qpp} (dimensionless)")
print(f"D0 ss={D0[:, 0, 0]} Ha, D0 pp={D0[:, 1, 1]} Ha, alpha={alpha} Ha, FD step={h}")
print(f"G0={G0:.5f} 1/bohr, q={q:.5f} 1/bohr = {q / BOHR_A:.5f} 1/Angstrom")
print(f"valence bottom {vmin:.5f}, top {vbm:.5f}, conduction bottom {cbm:.5f} Ha")
print(f"gap on mesh {cbm - vbm:.5f} Ha = {(cbm - vbm) * HA_EV:.3f} eV")
for s in range(2):
    print(f"atom{s + 1} D (Ha): {mat(Dp[s] + 0j)}")
    print(f"atom{s + 1} rho: {mat(g0['rho'][0, s])}")
print("columns below: G/G0 = -1, 0, +1")
for lab, (i, j) in dict(ss=(0, 0), sp=(0, 1), pp=(1, 1)).items():
    print(f"atom1 Q_{lab}(q+G): {row(Q_k(0, q + G)[i, j])}")
    print(f"atom1 Q_{lab}(G)  : {row(Q_k(0, G)[i, j])}")

wA = zero.copy(); wA[nG - 1], wA[nG], wA[nG + 1] = 0.5j, 1.0, 0.3
eB = np.array([1.0, -0.5 + 0.5j])
print(f"A: w(q+G) (Ha): {row(wA)}")
print(f"B: e = {cf(eB[0])}, {cf(eB[1])} (bohr)")
phase = np.exp(1j * q * R)[:, None, None, None]
mall = np.rint(np.fft.fftfreq(ng, 1 / ng)).astype(int)
for name, e, w in (('A', np.zeros(2, complex), wA), ('B', eB, zero)):
    r = response(q, e, w); d = derivative(e, w); ref = d['n'][(mq + N * ns) % ng]
    assert err(d['H'], r['AH'] + r['AH'].conj().T) < TOL and err(d['S'], r['AS'] + r['AS'].conj().T) < TOL
    assert err(d['D'], 2 * (phase * (r['dDV'] + r['dDm'])).real) < TOL
    assert err(d['rho'], 2 * (phase * (r['rkq'] + r['r']['beta'])).real) < TOL
    assert np.max(np.abs(d['n'][(mall % N != mq) & (mall % N != N - mq)])) < TOL
    e_tot = err(ref, r['total']); assert e_tot < TOL
    rm = response(-q, e.conj(), w[::-1].conj())   # partner term, equal by time reversal
    assert err(r['sm_c'], rm['sm_c'][::-1].conj()) < 1e-10 and err(r['aug_c'], rm['aug_c'][::-1].conj()) < 1e-10
    rest = r['total'] - r['aug_c'] - r['aug_o']
    bad = {'Q(G) used': rest + aug(r['rkq'], q, G), 'beta^k on du': rest + aug(r['r']['wrong'], q),
           'no dD': response(q, e, w, False)['total']}
    print(f"{name}: atom1 dD from dV (Ha): {mat(r['dDV'][0])}")
    print(f"{name}: atom1 r_kq: {mat(r['rkq'][0])}")
    parts = [('smooth, conduction', 'sm_c'), ('aug k,k+q conduction', 'aug_c')]
    if name == 'B':
        print(f"B: atom1 dD moved Q (Ha): {mat(r['dDm'][0])}")
        print(f"B: atom1 r_beta: {mat(r['r']['beta'][0])}")
        parts += [('smooth, orthog.', 'sm_o'), ('aug k,k+q orthog.', 'aug_o'),
                  ('aug k,k moved beta', 'aug_b'), ('aug k,k moved Q', 'aug_Q')]
        bad.update({'no orthog.': r['total'] - r['sm_o'] - r['aug_o'], 'no moved beta': r['total'] - r['aug_b'],
                    'no moved Q': r['total'] - r['aug_Q']})
        assert err(d['D'], 2 * (phase * r['dDV']).real) > FAIL
    print(f"{name}: dn(q+G) in electrons/bohr per unit amplitude")
    for lab, p in parts + [('total formula', 'total')]:
        print(f"  {lab:21s}{row(r[p])}")
    print(f"  {'supercell':21s}{row(ref)}")
    print(f"  max error of formula {e_tot:.1e} electrons/bohr")
    for lab, t in bad.items():
        assert err(ref, t) > FAIL
        print(f"  max error, {lab}: {err(ref, t):.5f} electrons/bohr")
print(f"B: |dn(q)| = {abs(r['total'][nG]):.5f} bohr^-2 = {abs(r['total'][nG]) / BOHR_A**2:.5f} Angstrom^-2")

# Hermitian, negative response matrix; loses hermiticity without dD
sel = np.arange(nG - 2, nG + 3); unit = np.eye(len(ns), dtype=complex)
chi, chi_bad = (np.array([response(q, np.zeros(2), unit[j], u)['total'][sel] for j in sel]).T for u in (True, False))
assert err(chi, chi.conj().T) < 1e-10 and np.linalg.eigvalsh(chi).max() < 0
assert err(chi_bad, chi_bad.conj().T) > FAIL
print(f"chi(q,q) = {chi[2, 2].real:.5f} 1/(bohr Ha); non-Hermiticity without dD {err(chi_bad, chi_bad.conj().T):.5f}")
# q = 0: rigid shift and charge conservation
rt = response(0.0, np.ones(2), zero)
assert err(rt['total'], -1j * G * g0['n'][(N * ns) % ng]) < 1e-9
print(f"q=0 shift: dn(G0) {cf(rt['total'][nG + 1])}, -iG0 n(G0) {cf(-1j * G0 * g0['n'][N])} bohr^-2")
r1 = response(0.0, np.array([1.0, 0.0]), zero)
lost = a * (r1['total'] - r1['sm_o'] - r1['aug_o'])[nG]
assert abs(a * r1['total'][nG]) < 1e-10 and abs(lost) > FAIL
print(f"q=0 atom1 moved: charge change {abs(a * r1['total'][nG]):.1e}; without orthog. {lost.real:+.5f} electrons/bohr")
print("verified")
```

It prints:

```
a=5.0 bohr, N=5, f=2.0, filled bands=2, Kmax=9.4248 1/bohr, PW supercell=75
tau=[0.9 3.1] bohr, well depth=[2.  1.2] Ha, well width=[0.6 0.7] bohr
projector width=[0.6 0.5] bohr, Q width=[0.35 0.4 ] bohr
q_ss=[0.5 0.4], c_sp=[0.2 0.3], q_pp=[0.3 0.2] (dimensionless)
D0 ss=[-0.3 -0.2] Ha, D0 pp=[1.  0.8] Ha, alpha=5.0 Ha, FD step=0.001
G0=1.25664 1/bohr, q=0.50265 1/bohr = 0.94988 1/Angstrom
valence bottom -1.54220, top -0.75110, conduction bottom 0.47500 Ha
gap on mesh 1.22610 Ha = 33.364 eV
atom1 D (Ha): ss -1.17499+0.00000i sp -0.00462+0.00000i pp +0.59677+0.00000i
atom1 rho: ss +1.30221+0.00000i sp -0.00915+0.00000i pp +0.06193-0.00000i
atom2 D (Ha): ss -0.62345+0.00000i sp +0.00747+0.00000i pp +0.63070+0.00000i
atom2 rho: ss +1.27551-0.00000i sp +0.02448-0.00000i pp +0.01875-0.00000i
columns below: G/G0 = -1, 0, +1
atom1 Q_ss(q+G): +0.48289+0.00000i  +0.49232+0.00000i  +0.41366+0.00000i
atom1 Q_ss(G)  : +0.45390+0.00000i  +0.50000+0.00000i  +0.45390+0.00000i
atom1 Q_sp(q+G): +0.00000+0.05097i  +0.00000-0.03465i  +0.00000-0.10188i
atom1 Q_sp(G)  : +0.00000+0.07985i  +0.00000+0.00000i  +0.00000-0.07985i
atom1 Q_pp(q+G): +0.26956+0.00000i  +0.28625+0.00000i  +0.15409+0.00000i
atom1 Q_pp(G)  : +0.21966+0.00000i  +0.30000+0.00000i  +0.21966+0.00000i
A: w(q+G) (Ha): +0.00000+0.50000i  +1.00000+0.00000i  +0.30000+0.00000i
B: e = +1.00000+0.00000i, -0.50000+0.50000i (bohr)
A: atom1 dD from dV (Ha): ss +0.59279+0.52724i sp -0.02587+0.01478i pp +0.34147+0.27627i
A: atom1 r_kq: ss -0.01425-0.02707i sp +0.07405-0.06408i pp -0.06992-0.03482i
A: dn(q+G) in electrons/bohr per unit amplitude
  smooth, conduction   -0.03343-0.03398i  -0.05490-0.00843i  -0.00572-0.03765i
  aug k,k+q conduction -0.00316-0.01494i  -0.01176+0.00311i  +0.00023-0.00562i
  total formula        -0.03659-0.04892i  -0.06665-0.00532i  -0.00549-0.04327i
  supercell            -0.03659-0.04892i  -0.06665-0.00532i  -0.00549-0.04327i
  max error of formula 2.7e-12 electrons/bohr
  max error, Q(G) used: 0.00601 electrons/bohr
  max error, beta^k on du: 0.02317 electrons/bohr
  max error, no dD: 0.02452 electrons/bohr
B: atom1 dD from dV (Ha): ss -0.02139+0.01899i sp -0.25709+0.00788i pp -0.02708+0.02283i
B: atom1 r_kq: ss +0.03083-0.00426i sp +1.05106+0.01705i pp +0.00244-0.06592i
B: atom1 dD moved Q (Ha): ss -0.03300-0.00000i sp +0.23194+0.00000i pp -0.03682+0.00000i
B: atom1 r_beta: ss -0.02157-0.00000i sp -1.10853+0.00000i pp +0.17131+0.00000i
B: dn(q+G) in electrons/bohr per unit amplitude
  smooth, conduction   +0.00267+0.12332i  +0.00310-0.17302i  -0.24554+0.16733i
  aug k,k+q conduction +0.00635+0.02199i  +0.00114-0.03868i  -0.03866+0.03797i
  smooth, orthog.      +0.00570-0.00705i  +0.00038+0.01110i  +0.00049-0.00619i
  aug k,k+q orthog.    +0.00164-0.00236i  -0.00015+0.00403i  -0.00038-0.00227i
  aug k,k moved beta   -0.00259-0.01392i  +0.00348+0.02192i  +0.04508-0.04665i
  aug k,k moved Q      -0.00866+0.07533i  -0.00341-0.08474i  -0.19525+0.10122i
  total formula        +0.00512+0.19731i  +0.00454-0.25938i  -0.43426+0.25142i
  supercell            +0.00512+0.19731i  +0.00454-0.25938i  -0.43426+0.25142i
  max error of formula 5.3e-11 electrons/bohr
  max error, Q(G) used: 0.02290 electrons/bohr
  max error, beta^k on du: 0.08983 electrons/bohr
  max error, no dD: 0.00982 electrons/bohr
  max error, no orthog.: 0.01513 electrons/bohr
  max error, no moved beta: 0.09105 electrons/bohr
  max error, no moved Q: 0.30314 electrons/bohr
B: |dn(q)| = 0.25942 bohr^-2 = 0.92642 Angstrom^-2
chi(q,q) = -0.06973 1/(bohr Ha); non-Hermiticity without dD 0.01295
q=0 shift: dn(G0) -0.10015+0.08863i, -iG0 n(G0) -0.10015+0.08863i bohr^-2
q=0 atom1 moved: charge change 5.3e-16; without orthog. +0.04061 electrons/bohr
verified
```
